\section*{Premises and units}

I want the least delay of a chain of CMOS gates that must drive a given load from a given input capacitance, and the stage effort at which adding inverters stops paying. I work with a switch model and fix its premises first.

\begin{enumerate}
\item A conducting transistor is a linear resistor. An nMOS device of relative width $w$ has resistance $r/w$, and a pMOS device of the same width has $2r/w$. Widths are continuous variables.
\item A device of width $w$ has gate capacitance $cw$, the same for both polarities. Its drain adds $c_{\mathrm d}w$ to the output node. Nodes inside a series stack carry no capacitance.
\item A gate changes from one conducting network to the other at the moment its input crosses half the supply voltage. Its output has settled at a supply rail before that moment.
\item One input of each gate switches. The other inputs stay at the value that lets this input control the output: high for a NAND, low for a NOR.
\item Wires have neither resistance nor capacitance of their own.
\end{enumerate}

The P/N ratio of 2 means that the reference inverter has a pMOS device of width 2 and an nMOS device of width 1. Both then have resistance $r$, so rising and falling outputs take equal times. I use ``effort'' for dimensionless load factors, and $\ln$ is the natural logarithm.

\section*{Delay of one stage}

Let a gate drive a total capacitance $C$ through resistance $R$. For a falling output, charge conservation gives $C\,dV/dt=-V/R$, with $V=V_{\mathrm{DD}}$ at the start. The time to half supply is
\begin{equation}
t=RC\int_{V_{\mathrm{DD}}/2}^{V_{\mathrm{DD}}}\frac{dV}{V}=RC\ln 2 .
\end{equation}
For a rising output the same equation holds for $V_{\mathrm{DD}}-V$, so the time is the same.

I split $C$ into the external load $C_{\mathrm{out}}$ and the gate's own junction capacitance $C_{\mathrm{par}}$. Now I take a template of the gate with resistance $R_{\mathrm t}$, input capacitance $C_{\mathrm t}$ and junction capacitance $C_{\mathrm{pt}}$, and multiply all its widths by $\alpha$. This gives
\begin{equation}
R=\frac{R_{\mathrm t}}{\alpha},\qquad C_{\mathrm{in}}=\alpha C_{\mathrm t},\qquad C_{\mathrm{par}}=\alpha C_{\mathrm{pt}} .
\end{equation}
Eliminating $\alpha=C_{\mathrm{in}}/C_{\mathrm t}$, I find
\begin{equation}
t=\ln 2\left(R_{\mathrm t}C_{\mathrm t}\frac{C_{\mathrm{out}}}{C_{\mathrm{in}}}+R_{\mathrm t}C_{\mathrm{pt}}\right).
\end{equation}
The size enters through the ratio $C_{\mathrm{out}}/C_{\mathrm{in}}$, and the junction term does not depend on it.

The reference inverter has resistance $r$ and input capacitance $3c$. I therefore take $\tau=3rc\ln 2$ as the unit of time and define
\begin{equation}
g=\frac{R_{\mathrm t}C_{\mathrm t}}{3rc},\qquad h=\frac{C_{\mathrm{out}}}{C_{\mathrm{in}}},\qquad p=\frac{R_{\mathrm t}C_{\mathrm{pt}}}{3rc}.
\end{equation}
The stage delay in units of $\tau$ becomes
\begin{equation}
d=gh+p. \label{stage}
\end{equation}
Here $g$ is the logical effort, $h$ the electrical effort, $f=gh$ the stage effort and $p$ the parasitic delay. The inverter has $g=1$. Its junction capacitance is $3c_{\mathrm d}$, so its parasitic delay is $p_{\mathrm{inv}}=c_{\mathrm d}/c$.

\section*{NAND against NOR}

I size the templates so that each conducting network has resistance $r$, as in the inverter.

In an $n$-input NAND the $n$ nMOS devices are in series. With width $n$ each, the stack has resistance $n\cdot r/n=r$. The pMOS devices are in parallel, and by premise 4 one of them conducts during the rising transition. It needs width 2. Each input thus sees a gate width $n+2$, and
\begin{equation}
g_{\mathrm{NAND}}=\frac{r\,(n+2)c}{3rc}=\frac{n+2}{3}. \label{gnand}
\end{equation}

In an $n$-input NOR the $n$ pMOS devices are in series. With width $2n$ each, the stack has resistance $n\cdot 2r/(2n)=r$. One nMOS device of width 1 pulls the output down. Each input sees width $2n+1$, and
\begin{equation}
g_{\mathrm{NOR}}=\frac{r\,(2n+1)c}{3rc}=\frac{2n+1}{3}. \label{gnor}
\end{equation}

For $n=1$ both expressions return the inverter value 1. Their difference is $(n-1)/3$, so for $n\ge 2$ the NOR has the larger logical effort. The cause is that the NOR puts the more resistive devices in series.

For the parasitic delay I count the drains on the output node. The NAND has $n$ pMOS drains of width 2 and one nMOS drain of width $n$, in total $3n$. The NOR has $n$ nMOS drains of width 1 and one pMOS drain of width $2n$, again $3n$. Hence
\begin{equation}
p_{\mathrm{NAND}}=p_{\mathrm{NOR}}=\frac{r\cdot 3n\,c_{\mathrm d}}{3rc}=n\,p_{\mathrm{inv}} . \label{par}
\end{equation}
In this model the two gates differ in logical effort alone.

\section*{Effort of a path}

Let the path have stages $i=1,\dots,N$ with input capacitances $C_i$, and write $C_{N+1}=C_{\mathrm L}$ for the final load. $C_1$ and $C_{\mathrm L}$ are fixed, while $C_2,\dots,C_N$ are free.

A stage may also drive branches off the path. I define the branching effort $b_i$ as the total external load of stage $i$ divided by the part $C_{i+1}$ on the path. I take $b_i$ as fixed, which holds when the side branches are scaled together with the path. Then $h_i=b_iC_{i+1}/C_i$, and the stage efforts are
\begin{equation}
f_i=g_ib_i\frac{C_{i+1}}{C_i}. \label{fi}
\end{equation}
In their product the intermediate capacitances cancel:
\begin{equation}
\prod_{i=1}^{N}f_i=\Bigl(\prod_i g_i\Bigr)\Bigl(\prod_i b_i\Bigr)\frac{C_{\mathrm L}}{C_1}=GBH\equiv F. \label{F}
\end{equation}
The path effort $F$ is therefore independent of the sizes I am free to choose. By premise 3 each stage starts when the previous output crosses half supply, so the delays add:
\begin{equation}
D=\sum_{i=1}^{N}f_i+P,\qquad P=\sum_{i=1}^{N}p_i . \label{D}
\end{equation}
$P$ does not depend on the sizes either. What remains is to minimise a sum of positive numbers whose product is given.

\section*{Minimum delay for a given number of stages}

I use the inequality $x-1\ge\ln x$ for $x>0$. The function $x-1-\ln x$ has derivative $1-1/x$, which is negative below $x=1$ and positive above it. Its minimum is the value 0 at $x=1$, and equality holds at that point alone.

Let $\hat f=F^{1/N}$ and $x_i=f_i/\hat f$. By (\ref{F}) the product of the $x_i$ is 1, so their logarithms sum to zero, and
\begin{equation}
\sum_{i=1}^{N}(x_i-1)\ \ge\ \sum_{i=1}^{N}\ln x_i=0 .
\end{equation}
Multiplying by $\hat f$ gives $\sum f_i\ge N\hat f$, with equality if and only if every $f_i$ equals $\hat f$.

I still have to show that sizes exist which reach this bound. Setting $f_i=\hat f$ in (\ref{fi}) gives a recursion that I run backwards from the load:
\begin{equation}
C_i=\frac{g_ib_i\,C_{i+1}}{\hat f}. \label{size}
\end{equation}
After $N$ steps it yields $GB\,C_{\mathrm L}/\hat f^{\,N}=GB\,C_{\mathrm L}/F=C_1$, which is the prescribed input capacitance. The sizes are positive and consistent, so the minimum is attained:
\begin{equation}
D_{\min}(N)=N F^{1/N}+P . \label{Dmin}
\end{equation}

\section*{Best stage effort}

Now I let the number of stages vary. The path contains $m$ logic stages with total parasitic delay $P_{\mathrm{logic}}$, and I append $N-m$ inverters without new branches. An inverter has $g=1$, and with $b=1$ it leaves $F$ unchanged, but it adds $p_{\mathrm{inv}}$. Equation (\ref{Dmin}) becomes
\begin{equation}
D(N)=N F^{1/N}+P_{\mathrm{logic}}+(N-m)\,p_{\mathrm{inv}} . \label{DN}
\end{equation}

I first treat $N$ as a continuous variable. Since $F^{1/N}=e^{\ln F/N}$, its derivative is $-F^{1/N}\ln F/N^2$. With the product rule,
\begin{equation}
\frac{dD}{dN}=F^{1/N}\left(1-\frac{\ln F}{N}\right)+p_{\mathrm{inv}},\qquad
\frac{d^2D}{dN^2}=F^{1/N}\frac{(\ln F)^2}{N^3}. \label{deriv}
\end{equation}
If $F\le 1$, the first derivative is positive and no inverter should be added. I take $F>1$ from here on. The second derivative is then positive, so $D$ is convex and a stationary point is its minimum.

At the stationary point I write $\rho=F^{1/N}$, hence $\ln F/N=\ln\rho$, and obtain
\begin{equation}
p_{\mathrm{inv}}+\rho\,(1-\ln\rho)=0 . \label{rho}
\end{equation}
The path effort has dropped out: the best stage effort depends on the inverter's parasitic delay and on nothing else in the path.

To count the roots I write (\ref{rho}) as $\rho(\ln\rho-1)=p_{\mathrm{inv}}$. Since $F>1$, I need $\rho>1$. There the left side has derivative $\ln\rho>0$, starts from $-1$ at $\rho=1$ and grows without bound. For each $p_{\mathrm{inv}}\ge 0$ there is thus one root. The left side vanishes at $\rho=e$, so the root is $e$ for $p_{\mathrm{inv}}=0$ and larger for $p_{\mathrm{inv}}>0$.

The root also has a closed form. With $u=\ln\rho-1$ I have $\rho=e^{1+u}$, and (\ref{rho}) turns into $u\,e^{u}=p_{\mathrm{inv}}/e$. This defines the principal branch $W$ of the Lambert function, so
\begin{equation}
\rho=\exp\left[1+W\!\left(\frac{p_{\mathrm{inv}}}{e}\right)\right]. \label{lambert}
\end{equation}
For $p_{\mathrm{inv}}=0$ this gives $\rho=e=2.72$. For $p_{\mathrm{inv}}=1$, the value I assume for the model circuit below, it gives $\rho=3.59$.

The best continuous number of stages is
\begin{equation}
N^*=\frac{\ln F}{\ln\rho}. \label{Nstar}
\end{equation}
Equation (\ref{rho}) also says $\rho+p_{\mathrm{inv}}=\rho\ln\rho$, which gives $N^*(\rho+p_{\mathrm{inv}})=\rho\ln F$. The delay at the continuous optimum, for $N^*\ge m$, is then
\begin{equation}
D^*=\rho\ln F+P_{\mathrm{logic}}-m\,p_{\mathrm{inv}} . \label{Dstar}
\end{equation}

A real path has a whole number of stages, and its logic function may fix whether that number is even or odd. Because $D$ is convex, it falls up to $N^*$ and rises beyond it. It is therefore enough to compare the nearest allowed number below $N^*$ with the nearest one above. If $N^*<m$, the smallest allowed $N$ is the best.

For NAND against NOR I compare two paths with one logic gate each and equal $n$, $B$, $H$ and $p_{\mathrm{inv}}$. By (\ref{par}) their parasitic terms agree, and (\ref{Dstar}) leaves
\begin{equation}
D^*_{\mathrm{NOR}}-D^*_{\mathrm{NAND}}=\rho\,\ln\frac{2n+1}{n+2}, \label{diff}
\end{equation}
provided $N^*\ge 1$ for both. The fraction equals $2-3/(n+2)$. The penalty of the NOR thus grows with $n$ but stays below $\rho\ln 2$.

\section*{Numerical illustration}

I take a model circuit that forms the AND of $n=4$ signals, each available in true and complemented form. The output of the logic gate forks into $B=2$ identical inverter chains. Each chain ends in a load $C_{\mathrm L}=32\,C_1$, where $C_1$ is the capacitance allowed at each gate input. Thus $H=32$, $m=1$, and $p_{\mathrm{inv}}=1$ as assumed above.

There are two candidates. A NAND of the true signals needs an odd number of inverters behind it, so $N$ is even. By De Morgan's law a NOR of the complemented signals is already the AND, so it needs an even number of inverters and $N$ is odd.

\textbf{NAND.} Equation (\ref{gnand}) gives $g=2.00$, so $F=128$ and $N^*=3.80$. The even neighbours are 2 and 4. With $P=n\,p_{\mathrm{inv}}+(N-1)p_{\mathrm{inv}}$ in (\ref{Dmin}),
\begin{equation}
D(2)=27.63,\qquad D(4)=20.45.
\end{equation}
Four stages win, at a stage effort $\hat f=3.36$. The recursion (\ref{size}) gives the inverter input capacitances
\begin{equation}
C_4=9.51\,C_1,\qquad C_3=2.83\,C_1,\qquad C_2=0.841\,C_1 .
\end{equation}
The last step, $g\,b\,C_2/\hat f$ with $b=2$, returns $C_1$.

\textbf{NOR.} Equation (\ref{gnor}) gives $g=3.00$, so $F=192$ and $N^*=4.11$. The odd neighbours are 3 and 5:
\begin{equation}
D(3)=23.31,\qquad D(5)=22.31.
\end{equation}
Five stages win, at a stage effort $\hat f=2.86$.

The NAND path is faster by $1.86\,\tau$. With continuous $N$, equation (\ref{diff}) gives a difference of $1.46\,\tau$, so the restriction to even and odd stage numbers widens the gap here. For this model circuit I choose the NAND followed by three inverters, with a minimum path delay of $20.45\,\tau$.